# Exact Two-Component Decoupling: Fixed-Point, Newton and Direct Solutions of the Riccati Equation

## Definitions and conventions

Hartree atomic units are used, with \(c=137.036\), and the rest energy \(c^2\) is subtracted. One electron moves in the field of a point nucleus, \(V=-Z/r\) with \(Z<c\):

\[
H_D=\begin{pmatrix}V & c\,\boldsymbol\sigma\cdot\mathbf p\\ c\,\boldsymbol\sigma\cdot\mathbf p & V-2c^2\end{pmatrix}.
\]

Only \(s_{1/2}\) states are treated. Upper functions are Gaussians \(g=e^{-\zeta r^2}\) times a spinor \(\chi\). Lower functions are \(\boldsymbol\sigma\cdot\mathbf p\,g\chi=-i\,g'(r)\,(\boldsymbol\sigma\cdot\hat{\mathbf r})\chi\), which is restricted kinetic balance. Since \((\boldsymbol\sigma\cdot\hat{\mathbf r})^2=1\), all matrix elements are radial integrals. For exponents \(a,b\), with \(s=a+b\), weight \(r^2dr\) and \(Z=1\),

\[
\langle a|b\rangle=\frac{\sqrt\pi}{4s^{3/2}},\quad
\langle a|p^2|b\rangle=4ab\int_0^\infty r^4e^{-sr^2}dr=\frac{3\sqrt\pi\,ab}{2s^{5/2}},
\]
\[
\langle a|V|b\rangle=-\frac1{2s},\quad
\langle a|\boldsymbol\sigma\cdot\mathbf p\,V\boldsymbol\sigma\cdot\mathbf p|b\rangle=-4ab\int_0^\infty r^3e^{-sr^2}dr=-\frac{2ab}{s^2}.
\]

Let \(|i\rangle\), \(i=1,\dots,n\), be the orthonormal combinations that make \(p^2\) diagonal, with eigenvalues \(p_i^2\). Because \((\boldsymbol\sigma\cdot\mathbf p)^2=p^2\), the lower functions \(\boldsymbol\sigma\cdot\mathbf p|i\rangle/p_i\) are orthonormal too, and the Dirac matrix is

\[
\begin{pmatrix}V & cp\\ cp & W-2c^2\end{pmatrix},\qquad
W_{ij}=\frac{\langle i|\boldsymbol\sigma\cdot\mathbf p\,V\,\boldsymbol\sigma\cdot\mathbf p|j\rangle}{p_ip_j},
\]

where \(p\) is now a diagonal matrix. Both \(V\) and \(W\) are negative definite. "Exact" decoupling below means exact within this matrix; the basis error is separate.

## The first attempt: rotate the free particle and stop

Define the diagonal matrices

\[
e=\sqrt{1+p^2/c^2},\quad A=\sqrt{\frac{e+1}{2e}},\quad B=\sqrt{\frac{e-1}{2e}},\quad U_0=\begin{pmatrix}A&-B\\B&A\end{pmatrix}.
\]

Then \(A^2+B^2=1\), \(A^2-B^2=1/e\) and \(2AB=\sqrt{e^2-1}/e=p/(ce)\). For \(V=W=0\), the elements of \(U_0^TH_DU_0\) are

\[
\begin{aligned}
11:&\quad 2ABcp-2c^2B^2=\frac{c^2}{e}\left[(e^2-1)-(e-1)\right]=c^2(e-1),\\
22:&\quad -2ABcp-2c^2A^2=-\frac{c^2}{e}\left[(e^2-1)+(e+1)\right]=-c^2(e+1),\\
21:&\quad cp(A^2-B^2)-2c^2AB=\frac{cp}{e}-\frac{cp}{e}=0.
\end{aligned}
\]

The free particle is decoupled. The potential part \(\mathrm{diag}(V,W)\) is rotated as well, and the blocks become

\[
\begin{aligned}
h_{11}&=c^2(e-1)+w_{11}, & w_{11}&=AVA+BWB,\\
h_{22}&=-c^2(e+1)+w_{22}, & w_{22}&=BVB+AWA,\\
h_{21}&=AWB-BVA=h_{12}^T.
\end{aligned}
\]

The simplest two-component method keeps \(h_{11}\) and drops \(h_{21}\). For the 1s level of hydrogen-like terbium, \(Z=65\), this puts the energy 56.0 hartree below the converged value of \(-2246.924\) hartree. That is 2.5 % of the energy, but the whole relativistic shift is \(-2246.9+2112.5=-134.4\) hartree, so the error is 42 % of the effect sought. The coupling \(h_{21}\) has to be removed, not ignored.

## The condition for decoupling

Seek a matrix \(R\) such that the columns of \(\binom{1}{R}\) span an invariant subspace. A triangular similarity transformation shows what is needed:

\[
\begin{pmatrix}1&0\\-R&1\end{pmatrix}
\begin{pmatrix}h_{11}&h_{12}\\h_{21}&h_{22}\end{pmatrix}
\begin{pmatrix}1&0\\R&1\end{pmatrix}
=\begin{pmatrix}M_+&h_{12}\\F(R)&M_-\end{pmatrix},
\]
\[
M_+=h_{11}+h_{12}R,\qquad M_-=h_{22}-Rh_{12},
\]
\[
F(R)=h_{21}+h_{22}R-Rh_{11}-Rh_{12}R .
\]

Decoupling requires the Riccati equation \(F(R)=0\). The spectrum is then that of \(M_+\) together with that of \(M_-\).

The equation has many solutions, because other choices of \(n\) eigenvectors also give invariant subspaces. The wanted one belongs to the \(n\) upper levels. It exists for the following reason. Since \(w_{22}\) is negative, \(h_{22}\le-2c^2\), so at least \(n\) levels lie at or below \(-2c^2\). The other \(n\) were tested to lie above \(-c^2\) at each \(Z\) used here. Write the upper eigenvectors as \(\binom XY\). If \(Xa=0\) for some \(a\ne0\), the vector \(\binom{0}{Ya}\) would be a combination of upper states, with mean energy above \(-c^2\); but its mean energy is that of \(h_{22}\), at most \(-2c^2\). Hence \(X\) is invertible and \(R=YX^{-1}\), whatever basis is chosen in the upper subspace.

In the nonrelativistic limit at fixed \(p\), \(A\to1\) and \(B\to p/2c\), so

\[
R_{ij}\simeq\frac{(h_{21})_{ij}}{2c^2}\simeq\frac{W_{ij}p_j-p_iV_{ij}}{4c^3}.
\]

Thus \(h_{21}\) vanishes as \(c^{-1}\) and \(R\) as \(c^{-3}\). This limit does not cover basis functions with \(p\gtrsim c\), which a point nucleus requires.

## An iteration that fails, and its repair

An obvious iteration solves \(F=0\) for the term containing \(h_{22}\):

\[
R\leftarrow h_{22}^{-1}\left(Rh_{11}+Rh_{12}R-h_{21}\right).
\]

Without a potential, an error in the element \(R_{ij}\) is multiplied by \(-(e_j-1)/(e_i+1)\). This exceeds one in magnitude whenever \(e_j>e_i+2\). In the terbium basis \(p\) runs from 21.6 to \(3.60\times10^5\), so \(e\) runs from 1.01 to 2626, and the worst factor is about \(2625/2.01\approx1300\). The eigenvalues of the linearised iteration change continuously with the potential, so weak potentials do not cure this. With the full potential at \(Z=65\) the largest factor is still about 1000, and the iteration started from \(R=0\) diverges within a few steps. The fault is that the kinetic energy of the upper states was left on the right-hand side.

The repair is to collect both kinetic terms. In \(F(R)_{ij}\) they are

\[
-c^2(e_i+1)R_{ij}-R_{ij}c^2(e_j-1)=-c^2(e_i+e_j)R_{ij}.
\]

Moving them to the left gives the Barysz-Sadlej fixed-point form, here with normalised lower functions:

\[
R_{ij}\leftarrow G(R)_{ij}=\frac{\left[h_{21}+w_{22}R-R(w_{11}+h_{12}R)\right]_{ij}}{c^2(e_i+e_j)} .
\]

The denominator is never below \(2c^2\), and a free-particle error vanishes in one step. Starting from \(R=0\), one step at \(Z=65\) cuts the energy error from 56.0 to 0.58 hartree.

## What limits the fixed-point iteration

Let \(R\) be the solution and \(R+D\) an iterate. Expanding the products,

\[
G(R+D)-G(R)=\mathcal L(D)-\frac{[Dh_{12}D]_{ij}}{c^2(e_i+e_j)},
\]
\[
\mathcal L(D)_{ij}=\frac{\left[(w_{22}-Rh_{12})D-D(w_{11}+h_{12}R)\right]_{ij}}{c^2(e_i+e_j)}.
\]

Near the solution the linear part decides. If \(\rho\), the largest modulus of the eigenvalues \(\mu\) of \(\mathcal L\), is below one, the iteration converges locally, and its asymptotic mean rate is \(\rho\) per step or better. The leading mode was tested by adding a small multiple of it to \(R\) and passing the sum through the full map \(G\); it came back multiplied by \(\mu\).

The size of \(\rho\) follows from scaling. For \(p\gg c\), \(A\) and \(B\) tend to \(1/\sqrt2\) and \(w_{11}\simeq w_{22}\simeq(V+W)/2\). A Coulomb potential between functions of momentum \(p\) is of order \(Zp\), while the denominator is of order \(cp\). The momentum cancels and \(Z/c\) remains. High-momentum functions therefore do not become harmless, in spite of their large kinetic energy. The terms with \(R\) add corrections that are smaller by a further factor of order \(Z/c\) or less.

What makes a given \(\mu\) negative or positive can be seen when those corrections are neglected. Multiply \(\mu\,c^2(e_i+e_j)D_{ij}=[w_{22}D-Dw_{11}]_{ij}\) by \(D_{ij}^*\) and sum:

\[
\mu\,c^2\sum_{ij}(e_i+e_j)|D_{ij}|^2
=-\mathrm{tr}\,D^\dagger(-w_{22})D+\mathrm{tr}\,D(-w_{11})D^\dagger .
\]

Both traces are real and non-negative. Thus \(\mu\) is real at this order, negative when the attraction in the lower block dominates and positive when that in the upper block does. Both signs occur, with nearly equal size. At \(Z=65\) the eigenvalues run from \(-0.473\) to \(+0.481\) without the \(R\) terms and from \(-0.493\) to \(+0.464\) with them, so the corrections decide which end leads. The leading mode, \(\mu=-0.493\), changes sign at each step.

This suggests damping, \(R\leftarrow(1-\beta)R+\beta G(R)\), which replaces \(\mu\) by \(1-\beta(1-\mu)\). If all \(\mu\) are real and below one, a small enough \(\beta>0\) makes every factor smaller than one in magnitude, even if some \(\mu<-1\). Damping, however, slows the positive modes. With extreme values \(\mu_{\min}\) and \(\mu_{\max}\), the best choice is \(\beta=2/(2-\mu_{\min}-\mu_{\max})\). At \(Z=65\) this is 0.986 and saves one step out of 21, while \(\beta=0.5\) needs 43. Damping pays only when \(\mu_{\min}\) is near or below \(-1\): at \(Z=120\), where the eigenvalues are real and run from \(-0.970\) to \(+0.836\), \(\beta=0.937\) cuts 374 steps to 79.

## Newton iteration

The fixed-point map treats the potential terms as a perturbation of the kinetic denominator. Newton's method includes them in the linear problem. For any \(R\) and \(D\), with \(M_\pm\) evaluated at \(R\),

\[
\begin{aligned}
F(R+D)&=F(R)+h_{22}D-Dh_{11}-Rh_{12}D-Dh_{12}R-Dh_{12}D\\
&=F(R)+\left(M_-D-DM_+\right)-Dh_{12}D .
\end{aligned}
\]

The step \(D\) is the solution of the Sylvester equation

\[
M_-D-DM_+=-F(R),
\]

so the new residual is \(F(R+D)=-Dh_{12}D\), with nothing neglected. This identity was tested on the first step at every \(Z\).

For the error, write \(R_k=R+E_k\), where \(R\) is the solution, and let \(\mathcal S_k(D)=M_-D-DM_+\) be taken at \(R_k\). The same expansion from \(R_k\) back to the solution, with \(D=-E_k\), reads

\[
0=F(R_k)-\mathcal S_k(E_k)-E_kh_{12}E_k .
\]

Insert \(F(R_k)=-\mathcal S_k(D_k)\) and \(E_{k+1}=E_k+D_k\):

\[
E_{k+1}=-\mathcal S_k^{-1}\left(E_kh_{12}E_k\right).
\]

Convergence is quadratic as long as \(\mathcal S_k\) is safely invertible. At the solution its eigenvalues are differences between a lower and an upper Dirac level, and the gap keeps them away from zero. This is a local statement; that a start from \(R=0\) reaches the wanted solution was tested for each \(Z\) by comparison with \(R=YX^{-1}\).

## Which energy to take from an unfinished \(R\)

The matrix \(M_+\) is not symmetric. With the metric \(N=1+R^TR\), the columns of \(\binom1R N^{-1/2}\) are orthonormal. Let \(H\) be the rotated matrix with blocks \(h_{11},h_{12},h_{21},h_{22}\). At the solution \(H\binom1R=\binom1R M_+\), so the symmetric two-component Hamiltonian is

\[
h_+=N^{-1/2}\begin{pmatrix}1&R^T\end{pmatrix}H\begin{pmatrix}1\\R\end{pmatrix}N^{-1/2}=N^{1/2}M_+N^{-1/2}.
\]

Its symmetry, and the agreement of its spectrum with the upper Dirac levels, were tested.

Before convergence the two forms differ. An error \(E\) in \(R\) changes \(M_+\) by \(h_{12}E\), which in general shifts its eigenvalues in first order. It is better to project \(H\) on \(\binom1R\) and solve the generalised eigenproblem with metric \(N\). To see why, use the exact eigenvectors as coordinates, with diagonal level matrices \(\Lambda_+\) and \(\Lambda_-\). For small errors the trial subspace consists of vectors \(\binom{y}{ty}\), where \(t\) is of first order in \(E\). There are no cross terms in \(H\), and the Rayleigh quotient is

\[
\frac{y^T\Lambda_+y+(ty)^T\Lambda_-(ty)}{y^Ty+(ty)^T(ty)} .
\]

The error enters through \(t\) twice, so the energy error is of second order. Moreover, let \(y\) be the normalised lowest upper state, with energy \(\varepsilon_1\). Since \(\Lambda_-\le-2c^2<\varepsilon_1\), the quotient is at most \(\varepsilon_1\), and the lowest projected level is no higher than that. The unfinished energy therefore approaches the converged 1s value from below, which explains the negative errors in the numerical output.

Multiplying \(R\) at \(Z=65\) by 1.03 and by 1.003 gave error orders of 2.000 for the projected form and 1.000 for \(M_+\).

## Terbium, \(Z=65\)

The basis has 24 exponents \(\zeta_k=0.05\times2.2^k\,Z^2\), \(k=0,\dots,23\). With this scaling \(p\propto Z\) and \(V,W\propto Z^2\), so \(H/Z^2\) contains \(c\) only through \(c/Z\). The solution \(R\) is then a function of \(Z/c\) alone.

Errors of \(R\) are Frobenius norms of the difference from the direct solution. The fixed-point errors start as

\[
0.131,\quad 1.43\times10^{-2},\quad 3.77\times10^{-3},\quad 1.05\times10^{-3}.
\]

The first step gains a factor of nine, but the gain then deteriorates. The ratio of successive errors is 0.11 at first, 0.28 at the third step and 0.40 at the ninth. The ratio of the last two steps is 0.471, close to \(\rho=0.493\). In the linear regime each mode shrinks by its own factor \(|\mu|\), so the faster modes die out first and the ratio approaches that of the slowest mode present. The early steps thus give too favourable a picture of the final rate.

After nine steps the projected energy is within \(10^{-6}\) hartree of the converged value, although \(R\) is still wrong by \(3\times10^{-6}\). The criterion used here, a step norm below \(10^{-9}\), takes 21 steps.

The Newton errors are

\[
0.131,\quad1.08\times10^{-3},\quad1.45\times10^{-7},\quad2.1\times10^{-13}.
\]

The quadratic law can be checked by hand: \(1.08\times10^{-3}/0.131^2=0.063\) and \(1.45\times10^{-7}/(1.08\times10^{-3})^2=0.12\). The third step reaches the rounding level, and a fourth confirms it.

Direct diagonalisation and the decoupled Hamiltonian both give \(-2246.9239\) hartree, or \(-61.142\) keV. The Sommerfeld energy of the point-nucleus Dirac problem,

\[
c^2\left(\sqrt{1-Z^2/c^2}-1\right)=-2246.9242\ \text{hartree},
\]

differs by \(3\times10^{-4}\) hartree. This is the basis error, which no treatment of \(R\) can remove. Nuclear size, recoil and radiative corrections are outside the model.

## Convergence as \(Z\) grows

In the scan \(Z\) is a model parameter, and all entries belong to the 24-function basis; \(\rho\) and the fixed-point counts are not converged with respect to the basis (see below). "FP" and "Newton" are numbers of steps from \(R=0\).

| \(Z\) | \(\rho\) | FP | Newton |
|---:|---:|---:|---:|
| 20 | 0.143 | 9 | 3 |
| 40 | 0.295 | 13 | 4 |
| 65 | 0.493 | 21 | 4 |
| 80 | 0.616 | 29 | 4 |
| 100 | 0.788 | 56 | 4 |
| 120 | 0.970 | 374 | 5 |

The quotient \(\rho c/Z\) rises slowly, from 0.98 to 1.11, so \(\rho\) is roughly, but not exactly, proportional to \(Z/c\) in this scan. The number of steps grows much faster, because one decimal digit costs asymptotically \(-1/\log_{10}\rho\) steps: 1.2 at \(Z=20\), 3.3 at \(Z=65\), 9.6 at \(Z=100\) and 75 at \(Z=120\).

The slowdown does not mean that \(R\) becomes large. Its 2-norm, the largest factor by which it can stretch a vector, is 0.087 at \(Z=65\) and still only 0.18 at \(Z=120\). What approaches one is the ratio of potential to kinetic terms in \(\mathcal L\). Continuing the last two values of \(\rho\) in a straight line would give \(\rho=1\) near \(Z=123\) for this basis. The computed crossing lies there for 24 exponents, but at \(Z\approx115\) for 40, so it is a property of the basis.

The basis matters as well. At \(Z=65\), keeping only the 16 smallest exponents lowers \(\rho\) from 0.493 to 0.424 and the count from 21 to 18. Steeper functions slow the iteration, and 24 functions do not give the limiting \(\rho\). With 32, 40 and 48 exponents of the same series, \(\rho\) is 0.520, 0.532 and 0.539 at \(Z=65\), and 1.025, 1.053 and 1.068 at \(Z=120\), where the undamped iteration then fails to converge. With 48 exponents \(\rho c/Z\) runs from 1.09 to 1.22.

The stopping rule also needs care when \(\rho\) is near one. If a single mode \(\mu\) dominates, the last step is \((\mu-1)E\) and the remaining error is \(\mu E\), so their ratio has magnitude \(|\mu|/|1-\mu|\). For \(\mu=-0.493\) this is 0.33. For a positive \(\mu=0.97\) it would be 32, and a small step would then be poor evidence of convergence. Here the leading mode is negative, but at \(Z=120\) positive modes reach 0.836, for which the ratio is 5.

## Choosing the solver

All three routes cost of order \(n^3\) operations. A fixed-point step needs three matrix products, a Newton step one Sylvester solution and a few matrix products, and the direct route one diagonalisation of dimension \(2n\) and one linear solution for \(R\). At \(Z=65\) the measured times were 0.58 ms for the fixed-point iteration, 2.62 ms for Newton and 0.39 ms for the direct route. They depend on the machine and the libraries, and at \(n=24\) overheads count. Scaling the fixed-point time by the number of steps suggests about 10 ms at \(Z=120\), whereas the dimension of the direct problem does not change with \(Z\).

For these matrices direct diagonalisation is the safest solver: it was slightly faster at \(Z=65\) with 24 functions (at \(Z=20\) the fixed-point iteration, with 9 steps, is the faster one), it has no convergence radius, and it selects the upper subspace explicitly. Newton iteration is a sound check with a step count almost independent of \(Z\). The fixed-point form is adequate for light and moderately heavy nuclei, with the projected energy used if it is stopped early.

None of the three repairs the basis. At \(Z=120\) Newton iteration and direct diagonalisation give the same \(R\) to within \(10^{-8}\) in the Frobenius norm, yet the 1s energy lies 1.8 hartree above the Sommerfeld value, a relative error of \(1.8\times10^{-4}\). There the basis, not the decoupling, limits the result.

## Numbers as computed

```
speed of light c = 137.035999 a.u.
basis: 24 Gaussians, ratio 2.2, first 0.05 Z^2 bohr^-2
stop when Frobenius norm of step < 1e-09
Worked example: hydrogen-like Tb, Z = 65, 1s level
smallest, largest p = 21.601, 3.5984e+05 a.u.
largest e = 2625.88 (dimensionless)
E direct diagonalisation = -2246.923906 hartree
E decoupled, Newton R    = -2246.923906 hartree
E Sommerfeld             = -2246.924216 hartree
E direct in eV           = -61141.91 eV
E nonrelativistic -Z^2/2 = -2112.5 hartree
leading eigenvalue mu = -0.49275 +0.00000i
fixed point: k, error of R, energy error/hartree
   0  1.310e-01  -5.603e+01
   1  1.430e-02  -5.820e-01
   2  3.773e-03  -8.616e-02
   3  1.049e-03  -1.044e-02
   4  3.685e-04  -2.034e-03
   5  1.274e-04  -3.764e-04
   6  4.997e-05  -8.122e-05
   7  1.905e-05  -1.707e-05
   8  7.935e-06  -3.830e-06
   9  3.201e-06  -8.446e-07
Newton: k, error of R, energy error/hartree
   0  1.310e-01  -5.603e+01
   1  1.082e-03  -2.615e-03
   2  1.451e-07  +3.638e-12
   3  2.148e-13  +2.346e-10
   4  2.149e-13  +2.810e-10
energy-error order, projected H: 2.000
energy-error order, skew M:      1.000
time fixed point = 0.58 ms
time Newton      = 2.62 ms
time direct      = 0.39 ms
16 Gaussians, Z=65: rho = 0.4239, steps = 18, converged = True
Scan: Z, rho, rho*c/Z, last ratio, FP steps, converged, Newton
   20 0.1430 0.9798 0.1251    9 True 3
   40 0.2945 1.0090 0.2708   13 True 4
   65 0.4928 1.0388 0.4708   21 True 4
   80 0.6163 1.0557 0.5965   29 True 4
  100 0.7877 1.0795 0.7735   56 True 4
  120 0.9698 1.1074 0.9676  374 True 5
Scan: Z, 2-norm of R, E direct, E Sommerfeld (hartree)
   20 0.02547 -201.07651 -201.07652
   40 0.05217 -817.80742 -817.80750
   65 0.08729 -2246.92391 -2246.92422
   80 0.10983 -3532.19064 -3532.19209
  100 0.14277 -5939.16597 -5939.19519
  120 0.18173 -9708.99966 -9710.78279
```
